# Cosine-law vapour sampling in a trench, checked by Hottel's crossed strings

Half a million atoms are traced into a trench 50 nm wide and 100 nm deep. With one rule for drawing their directions, a fraction 0.236 lands on the bottom. With another, the fraction is 0.289. The standard error of the first result is 0.0006, so chance does not explain the gap. The two codes differ in one line: the second draws the polar angle uniformly between the trench axis and the horizontal.

## Model and correct sampler

The trench has vertical walls, width $w$, depth $h$ and aspect ratio $a=h/w$, and it is very long. Atoms fly without collisions, stick where they first land, and do not change the shape. Let $z$ point down, $x$ across the trench and $y$ along it. The polar angle $\theta$ is measured from $z$, and $\phi$ is the azimuth.

If vapour arrives with equal intensity from all directions above the wafer, the number crossing a mouth element $dA$ within a solid angle $d\Omega$ is proportional to $\cos\theta\,dA\,d\Omega$, because a slanted beam sees only the projected area $\cos\theta\,dA$. With $d\Omega=\sin\theta\,d\theta\,d\phi$, normalization gives

$$p(\theta)=2\sin\theta\cos\theta,\qquad 0<\theta<\pi/2,$$

with $\phi$ uniform on $(0,2\pi)$. The cumulative probability is $\sin^2\theta$. Setting it equal to a uniform random number $u$ gives $\sin\theta=\sqrt u$ and $\cos\theta=\sqrt{1-u}$.

```
hits = 0
repeat N times:
    x   = w * random()            # random() lies in [0,1)
    u   = random()
    phi = 2*pi*random()
    dz  = sqrt(1-u)
    dx  = sqrt(u)*cos(phi)
    t_floor = h/dz
    t_wall  = (w-x)/dx   if dx > 0
              -x/dx      if dx < 0
              infinity   if dx = 0
    if t_floor < t_wall: hits = hits + 1
F_est = hits/N
error = sqrt(F_est*(1-F_est)/N)
```

The motion along $y$ is not needed, since the trench has no ends. Mouth and bottom have equal widths, so the fraction landing on the bottom is also the mean bottom flux divided by the flux on the open field.

## The limit the sampler must reach

An atom moves sideways by $ht$ while falling through $h$, where $t=dx/dz=\tan\theta\cos\phi$. If $h|t|<w$, a fraction $1-h|t|/w$ of the entry points leads to the bottom; otherwise none does. For any angular law, therefore,

$$P=\left\langle\max(0,\,1-a|t|)\right\rangle. \tag{1}$$

To find the distribution of $t$, write the direction as $(x,y,z)=(\cos\beta\sin\psi,\ \sin\beta,\ \cos\beta\cos\psi)$. Here $\psi$ is the angle seen in the cross-section, $t=\tan\psi$, and $d\Omega=\cos\beta\,d\beta\,d\psi$. Suppose the flux per solid angle is proportional to $\cos^n\theta=\cos^n\beta\cos^n\psi$. The integral over $\beta$ is then a constant, leaving

$$p(\psi)\propto\cos^n\psi,\qquad -\pi/2<\psi<\pi/2. \tag{2}$$

The cosine law has $n=1$ and $p(\psi)=\tfrac12\cos\psi$, so $\sin\psi$ is uniform on $(-1,1)$. Let $\psi_c=\arctan(1/a)$ be the largest angle from the vertical, seen in the cross-section, at which an atom can still reach the bottom. Equation (1) becomes

$$F=\int_0^{\psi_c}(\cos\psi-a\sin\psi)\,d\psi=\sin\psi_c-a(1-\cos\psi_c).$$

Since $\sin\psi_c=1/\sqrt{1+a^2}$ and $\cos\psi_c=a/\sqrt{1+a^2}$,

$$F=\frac{1+a^2}{\sqrt{1+a^2}}-a=\sqrt{1+a^2}-a. \tag{3}$$

Hottel's construction gives this without random directions, and also covers unequal strips. Intensity is conserved along a free ray, so a bottom point at $x$ receives the field intensity from every direction that leads back to the mouth. Let the mouth edges be $m_1<m_2$, at height $H$ above the bottom. The local flux relative to the field is $\tfrac12(\sin\psi_2-\sin\psi_1)$, with

$$\sin\psi_i=\frac{m_i-x}{r_i},\qquad r_i=\sqrt{H^2+(m_i-x)^2},\qquad \frac{dr_i}{dx}=-\sin\psi_i .$$

Each sine is thus minus the derivative of a string length. Averaging over a bottom from $b_1$ to $b_2$, of width $b$, gives

$$\frac{r_2(b_1)+r_1(b_2)-r_2(b_2)-r_1(b_1)}{2b}. \tag{4}$$

The positive terms are the crossed strings and the negative ones the uncrossed strings. The formula requires that no wall cuts the lines of sight. Here the crossed strings sum to 223.607 nm and the uncrossed ones to 200.000 nm, so $F=23.607/(2\times50)=0.23607$. The traced value is 0.23599, well within its standard error of 0.0006.

## What uniform polar angles compute

A uniform $\theta$ has density $2/\pi$. Per solid angle this is $1/(\pi^2\sin\theta)$, which diverges along the axis, instead of $\cos\theta/\pi$. The correct density in $\theta$ vanishes at both ends of the range, while the uniform one does not. The faulty source therefore has too many nearly vertical atoms and too many grazing ones. These excesses push the bottom flux in opposite directions, so the sign of the bias needs a calculation.

Put $r=\tan\theta$. Because $d\theta=dr/(1+r^2)$, the density of $r$ is $2/[\pi(1+r^2)]$. At fixed $r$, two azimuths give the same $t=r\cos\phi$, and the density of $t$ is $1/(\pi\sqrt{r^2-t^2})$ for $|t|<r$. For $t>0$,

$$f(t)=\frac{2}{\pi^2}\int_t^\infty\frac{dr}{(1+r^2)\sqrt{r^2-t^2}} .$$

The substitution $r=t\cosh s$ turns the integral into $\int_0^\infty ds/(1+t^2\cosh^2s)$. Then $v=\tanh s$, with $\cosh^2s=1/(1-v^2)$ and $ds=dv/(1-v^2)$, gives

$$\int_0^1\frac{dv}{1+t^2-v^2}=\frac{1}{\sqrt{1+t^2}}\operatorname{artanh}\frac{1}{\sqrt{1+t^2}} .$$

If $\tanh y=1/\sqrt{1+t^2}$, then $\sinh y=\tanh y/\sqrt{1-\tanh^2y}=1/t$. By symmetry in $t$,

$$f(t)=\frac{2}{\pi^2}\,\frac{\operatorname{arsinh}(1/|t|)}{\sqrt{1+t^2}} .$$

Equation (1) now gives the wrong limit $U=(4/\pi^2)(I_0-aI_1)$, where

$$I_0=\int_0^{1/a}\frac{\operatorname{arsinh}(1/t)}{\sqrt{1+t^2}}dt,\qquad I_1=\int_0^{1/a}\frac{t\operatorname{arsinh}(1/t)}{\sqrt{1+t^2}}dt .$$

For $I_0$, set $t=\sinh s$ and $S=\operatorname{arsinh}(1/a)$. The integrand becomes

$$\operatorname{arsinh}\frac1{\sinh s}=\ln\frac{1+\cosh s}{\sinh s}=\ln\frac{1+e^{-s}}{1-e^{-s}}=2\sum_{k\ \rm odd}\frac{e^{-ks}}{k}.$$

Integrating term by term from 0 to $S$, and using $\sum_{k\ \rm odd}k^{-2}=\pi^2/8$, gives

$$I_0=\frac{\pi^2}{4}-2\chi_2(q),\qquad \chi_2(q)=\sum_{k\ \rm odd}\frac{q^k}{k^2},$$

with $q=e^{-S}=\cosh S-\sinh S=(\sqrt{1+a^2}-1)/a$.

For $I_1$, integrate by parts. The factor $t/\sqrt{1+t^2}$ integrates to $\sqrt{1+t^2}$, and the derivative of $\operatorname{arsinh}(1/t)$ is $-1/(t\sqrt{1+t^2})$. Hence

$$I_1=\left[\sqrt{1+t^2}\,\operatorname{arsinh}(1/t)+\ln t\right]_0^{1/a}.$$

At the lower end $\operatorname{arsinh}(1/t)\to\ln(2/t)$, so the bracket tends to $\ln2$. Thus $aI_1=\sqrt{1+a^2}\operatorname{arsinh}a-a\ln(2a)$, and

$$U=1-\frac{8}{\pi^2}\chi_2(q)-\frac{4}{\pi^2}\left[\sqrt{1+a^2}\operatorname{arsinh}a-a\ln(2a)\right]. \tag{5}$$

Direct quadrature over both angles at $a=0.5$, 2 and 5 agreed with (5) to within $2\times10^{-6}$.

| $a$ | $F$ | $U$ | $U/F$ |
|---:|---:|---:|---:|
| 0.5 | 0.618 | 0.589 | 0.954 |
| 1 | 0.414 | 0.433 | 1.046 |
| 2 | 0.236 | 0.290 | 1.226 |
| 5 | 0.099 | 0.154 | 1.553 |
| 10 | 0.050 | 0.091 | 1.826 |

For a shallow trench, $q\simeq a/2$, $\chi_2(q)\simeq q$ and $\operatorname{arsinh}a\simeq a$. To leading order,

$$1-U\simeq\frac{4a}{\pi^2}\,[2-\ln(2a)],\qquad 1-F\simeq a .$$

As $a\to0$ the logarithm makes the faulty loss larger: the surplus grazing atoms hit the walls. For a deep trench only small $|t|$ matters, and $f(t)\simeq(2/\pi^2)\ln(2/|t|)$. With $t=\eta/a$,

$$U\simeq\frac{4}{\pi^2a}\int_0^1(1-\eta)\,[\ln(2a)-\ln\eta]\,d\eta=\frac{4}{\pi^2a}\left[\tfrac12\ln(2a)+\tfrac34\right],$$

because $-\int_0^1\ln\eta\,d\eta=1$ and $\int_0^1\eta\ln\eta\,d\eta=-\tfrac14$. Equation (3) can be written $F=1/(\sqrt{1+a^2}+a)\simeq1/(2a)$, so

$$\frac UF\simeq\frac{4}{\pi^2}\left[\ln(2a)+\tfrac32\right].$$

The relative bias grows without bound, though only logarithmically. At $a=100$ this law and the full formula both give 2.755. The sign changes at $a=0.767$; a scan of 2000 aspect ratios from 0.01 to 100 found no other change. A validation run near that depth would pass a faulty sampler.

## Two other angular laws

Drawing $\cos\theta$ uniformly makes the flux uniform per solid angle, $n=0$. This includes the solid-angle factor but omits the projected area. By (2), $\psi$ is then uniform, and

$$G_0=\frac2\pi\int_0^{\psi_c}(1-a\tan\psi)\,d\psi=\frac2\pi\left[\arctan\frac1a-\frac a2\ln\left(1+\frac1{a^2}\right)\right],$$

where $\ln\cos\psi_c=-\tfrac12\ln(1+1/a^2)$ was used. This bias has a fixed sign. The probability that $|\psi|<\alpha$ is $\sin\alpha$ for the cosine law and $2\alpha/\pi$ here. The sine is concave, so $\sin\alpha>2\alpha/\pi$ inside the interval. The correct law always has more atoms near the vertical plane along the trench, and $G_0<F$ at every finite depth. At $a=2$, $G_0=0.153$. A two-dimensional code that draws its in-plane angle uniformly makes the same error; it should draw $\sin\psi$ uniformly.

A forward-peaked source with $n=2$ has $p(\psi)=(2/\pi)\cos^2\psi$, so

$$G_2=\frac4\pi\int_0^{\psi_c}(\cos^2\psi-a\sin\psi\cos\psi)\,d\psi
=\frac2\pi\left[\psi_c+\sin\psi_c\cos\psi_c-a\sin^2\psi_c\right].$$

The last two terms are both $a/(1+a^2)$ in size and cancel, leaving $G_2=(2/\pi)\arctan(1/a)$. At $a=2$ this is 0.295, within 2% of the uniform-$\theta$ value 0.290. Agreement with a measured bottom thickness could therefore hide a sampling error behind a real departure from the cosine law.

## Cost, convergence and repair

Time grows as $N$, and storage need not grow if only the count is kept. Each atom is a yes-or-no trial, so the standard error is $\sqrt{F(1-F)/N}$. Relative to $F$ it is $\sqrt{(1-F)/(FN)}$, which tends to $\sqrt{2a/N}$ in deep trenches. Fixed relative precision therefore costs a number of atoms proportional to $a$.

At $a=2$ the standard error falls from 0.013 for 1000 atoms to 0.0006 for 500,000. Over the same run, the cosine result moves from 0.025 below Hottel's value to 0.0001 below it. The uniform-$\theta$ result starts 0.057 above and ends 0.053 above; the predicted offset is $U-F=0.0534$. At 100,000 atoms its offset is 0.0574, nearly three of its own standard errors from the prediction, a rather large fluctuation that has faded by the end. The bias equals five standard errors of the correct estimate at

$$N=\frac{25\,F(1-F)}{(U-F)^2}\simeq1600 .$$

Existing uniform-$\theta$ samples can be saved by weighting each with the ratio of wanted to drawn density,

$$W(\theta)=\frac{2\sin\theta\cos\theta}{2/\pi}=\frac\pi2\sin2\theta .$$

Sum the weights of the atoms that land on the bottom and divide by $N$. For 500,000 atoms this gave $0.2361\pm0.0006$, in agreement with Hottel.

## Numerical safeguards

The sampler needs no tangent, so grazing directions cause no overflow. For large $a$, evaluate $F$ as $1/(\sqrt{1+a^2}+a)$, since (3) subtracts nearly equal numbers. Equation (5) suffers the same cancellation; the deep-trench law can replace it there.

The mean of $\sin^2\theta$ is a poor check: it is $\tfrac12$ for both the cosine law and uniform $\theta$. The distribution of $\sin\psi$ is a better one. In a test with 200,000 cosine-law directions, its cumulative distribution differed from the uniform one by less than 0.0056 everywhere.

If atoms can bounce, redraw each direction from the cosine law about the inward normal of the surface just hit, and place the atom on that surface to prevent rounding from putting it outside. Crossed strings then still describe each free flight, but (3) is no longer the total bottom flux.

## A TiN liner and its real counterpart

Suppose 2 nm of TiN is wanted on the bottom, and thickness is proportional to arriving metal flux. The field film must be $2/0.23607=8.47$ nm. A uniform-$\theta$ code prescribes $2/0.28951=6.91$ nm. In the cosine-law model that recipe leaves $6.908\times0.23607=1.63$ nm, about 18% less than wanted.

These dimensions are rough typical values for a narrow interconnect feature, but sputtering breaks several assumptions. The following changes are relative to $F$, with one assumption altered at a time. Forward-peaked arrival with $n=2$ raises the bottom flux by 25%, the largest effect considered. A sticking probability of 0.9 with diffuse re-emission raises it by 4.5%. A trench length of 1000 nm, with end walls that also capture atoms, lowers it by 6.5% when averaged over the whole bottom; the loss is concentrated near the ends (half the flux at an end wall) and is only about 0.3% at mid-length. Growth narrows the mouth: a wall just below the lip receives $\int_0^{\pi/2}\tfrac12\sin\psi\,d\psi=\tfrac12$ of the field flux, so two lips together close by one field thickness, from 50 to 41.5 nm. Applying (4) to the changing opening, with the field surface also rising, the bottom kept 50 nm wide and the film lower on the walls ignored, lowers the average flux by 11% and leaves 1.79 nm instead of 2 nm. This estimate places the narrowest opening at the top of the field film. A growing corner rounds off, so its narrowest point lies only about half a film thickness above the original lip, and the loss is then nearer 9% (about 1.82 nm). For argon at 5 mTorr and 300 K, a rough hard-sphere diameter of 0.37 nm gives a mean free path of 10 mm for the gas atoms themselves. A sputtered metal atom differs in size and speed, so this is only a guide to its own path: a fast atom with the same collision cross-section would travel about 14 mm between collisions. Collisions inside the trench are negligible, but a 60 mm throw spans several free paths on either estimate. A Ti atom of 1 to 10 eV penetrates further into the repulsive core, and its path for appreciable deflection is roughly 20 to 50 mm, so the throw is then only one to three such paths. Either way the arrival law depends on the reactor as well as the target. Ionised flux, resputtering and surface diffusion are not estimated. Narrow features can also be lined by ionised sputtering, chemical vapour deposition or atomic layer deposition, and the 8.47 nm recipe does not carry over to those processes.

The full set of values is in the numerical output below.

## Table of computed values

```
Atoms per Monte Carlo run: 500000
Bottom/field flux: a, Hottel, MC cosine, U, MC uniform, U/Hottel
 0.5 0.61803 0.61778 0.58939 0.58978 0.9537
 1.0 0.41421 0.41413 0.43317 0.43273 1.0458
 2.0 0.23607 0.23599 0.28951 0.28892 1.2264
 5.0 0.09902 0.09909 0.15379 0.15403 1.5532
10.0 0.04988 0.05020 0.09105 0.09137 1.8256
Aspect ratio where the bias changes sign: 0.7665
U/Hottel at a = 100: 2.7553; deep-trench law: 2.7553
TiN liner example
Width, depth, wanted bottom film: 50, 100, 2.0 nm
Sum of crossed strings: 223.607 nm
Sum of uncrossed strings: 200.000 nm
Bottom/field flux, Hottel: 0.23607
Bottom/field flux, uniform theta: 0.28951
Relative bias: 22.64 %
Field film needed: 8.472 nm
Field film prescribed by uniform theta: 6.908 nm
Bottom film it really leaves: 1.631 nm
Atoms, standard error, cosine minus Hottel, uniform minus Hottel
  1000 0.01343 -0.02507 +0.05693
 10000 0.00425 -0.00677 +0.05483
100000 0.00134 +0.00057 +0.05743
500000 0.00060 -0.00008 +0.05285
Atoms for bias = 5 standard errors: 1579
Uniform theta with weights: 0.23614 +/- 0.00064
Uniform solid angle, formula and MC: 0.15311, 0.15302
Neglected effects (bottom/field flux and change from Hottel)
Forward-peaked arrival, n = 2: 0.29517, +25.03 %
Sticking 0.9, diffuse re-emission: 0.24678, +4.54 %
Same case by ray tracing: 0.24629
Mouth narrowing, average over growth: 0.21089, -10.66 %
Mouth width at the end: 41.53 nm
Bottom film with narrowing: 1.787 nm
Finite length 1000 nm: 0.22081, -6.46 %
Argon: 5 mTorr, 300 K, diameter 0.37 nm
Mean free path: 10.2 mm
Trench depth / mean free path: 9.8e-06
Free paths in a 60 mm throw: 5.9
```
